# Reading mobility ratio, acceptor density and gap from a Hall curve that changes sign

The sample is a model p-type film of Hg$_{1-x}$Cd$_x$Te with $x=$ 0.2, measured between 77 K and 200 K. All readings below were made for this exercise and rounded as data are. The task is to infer the net acceptor density, the mobility ratio, both mobilities and the gap parameter.

## Data

The Hall coefficient $R$ is positive for holes. Standard errors are independent of each other.

| Reading | Value | Standard error |
|---|---|---|
| $R_1$, Hall coefficient at $T_1=$ 77 K | 103 cm³/C | 2 % |
| $\sigma_1$, conductivity at $T_1$ | 4.8 S/cm | 3 % |
| $T_0$, temperature of sign reversal | 111 K | 1 K |
| $T_m$, temperature of the minimum of $R$ | 188 K | 4 K |
| $R_m$, Hall coefficient at the minimum | −2030 cm³/C | 2 % |
| $R_4$, Hall coefficient at $T_4=$ 200 K | −1930 cm³/C | 2 % |

The reading $R_4$ is kept back as a check.

## Premises

- The magnetic field is low and the Hall factors are one.
- The net acceptors, of density $N$, are fully ionized, so that $p=n+N$.
- The mobility ratio $b=\mu_n/\mu_p$ does not depend on temperature.
- The carriers are nondegenerate in parabolic bands with constant masses, so that $np=n_i^2$. The gap is linear in temperature, $E_g=E_0+\alpha T$. Its slope then contributes the constant factor $e^{-\alpha/k}$, and
$$n_i^2=A\,T^3e^{-E_0/kT}.$$
- At $T_1$ electrons are neglected, so that $R_1$ is the exhaustion value $1/(eN)$. This premise is examined below.

## The curve and its minimum

For holes and electrons in parallel,
$$R=\frac{p\mu_p^2-n\mu_n^2}{e(p\mu_p+n\mu_n)^2}=\frac{p-b^2n}{e(p+bn)^2}.$$
The sign reverses at $p=b^2n$. With $p=n+N$ and $z=n/N$,
$$\frac{R}{R_1}=r(z)=\frac{1-(b^2-1)z}{[1+(b+1)z]^2},\qquad \frac{dr}{dz}=\frac{(b+1)^2[(b-1)z-1]}{[1+(b+1)z]^3}.$$
A reversal at positive $n$ requires $b>1$. The derivative then passes from negative to positive at $z=1/(b-1)$, which gives a minimum:
$$n=\frac{N}{b-1},\qquad p=\frac{bN}{b-1},\qquad \frac{R_m}{R_1}=-\frac{(b-1)^2}{4b}.$$
Here $p=bn$, so $p\mu_p=n\mu_n$: both channels conduct equally.

For $E_0>0$, $n_i$ rises with temperature, and so does $n$, because $n(n+N)=n_i^2$. With constant $b$, the minimum in $n$ is therefore also the minimum in $T$.

## Inferring density and mobilities

The exhaustion value gives $N=1/(eR_1)=$ 6.06 × 10¹⁶ cm⁻³.

Let $\rho=|R_m|/R_1$, which is 19.7 here. The minimum condition becomes $b^2-(2+4\rho)b+1=0$. Its roots have product one, and the root above one is
$$b=\left(\sqrt{\rho}+\sqrt{1+\rho}\right)^2.$$
The data give $b=$ 80.8.

At $T_1$ holes carry the current, so
$$\mu_p=\sigma_1R_1,\qquad \mu_n=b\,\sigma_1R_1.$$
The values at $T_1$ are $\mu_p=$ 494 cm²/(V s) and $\mu_n=$ 4.00 × 10⁴ cm²/(V s).

## Inferring the gap parameter

The two marked temperatures fix two intrinsic densities:
$$n_i(T_0)=\frac{bN}{b^2-1},\qquad n_i(T_m)=\frac{\sqrt b\,N}{b-1}=\frac{1}{2e\sqrt{R_1|R_m|}}.$$
The second is 6.82 × 10¹⁵ cm⁻³. In their ratio $N$ cancels:
$$\frac{n_i(T_m)}{n_i(T_0)}=\frac{b+1}{\sqrt b}=2\sqrt{1+\rho}.$$
Inserting the temperature law for $n_i^2$ and solving for $E_0$ gives
$$E_0=\frac{k}{D}\left[\ln\!\big(4(1+\rho)\big)-3\ln\frac{T_m}{T_0}\right],\qquad D=\frac1{T_0}-\frac1{T_m}.$$
The result is $E_0=$ 66.2 meV. It is the linear gap law extrapolated to $T=0$.

## How the data errors carry through

Let $u_1$, $u_m$ and $u_\sigma$ be the relative standard errors of $R_1$, $R_m$ and $\sigma_1$. To first order, $u_N=u_1$. Differentiating $b(\rho)$ gives
$$\frac{d\ln b}{d\ln\rho}=\sqrt{\frac{\rho}{1+\rho}}=\frac{b-1}{b+1}\equiv s,\qquad u_b=s\sqrt{u_1^2+u_m^2}.$$
Since $s<1$, the relative error of $b$ is smaller than that of $\rho$.

For the mobilities, $R_1$ enters directly and, in $\mu_n$, also through $b$:
$$u_{\mu_p}^2=u_\sigma^2+u_1^2,\qquad u_{\mu_n}^2=u_\sigma^2+\left(\frac{2}{b+1}\right)^2u_1^2+s^2u_m^2.$$
The factor $2/(b+1)$ equals $1-s$: a high $R_1$ raises $\sigma_1R_1$ but lowers $b$. For the intrinsic density at the minimum, the square root gives $u_{n_i}=\tfrac12\sqrt{u_1^2+u_m^2}$.

For the gap parameter,
$$\frac{\partial E_0}{\partial\ln\rho}=\frac{k s^2}{D},\qquad \frac{\partial E_0}{\partial T_0}=\frac{3k/T_0+E_0/T_0^2}{D},\qquad \frac{\partial E_0}{\partial T_m}=-\frac{3k/T_m+E_0/T_m^2}{D}.$$
Multiplied by the standard errors, these terms contribute 0.63 meV from $\rho$, 2.1 meV from $T_0$ and 3.5 meV from $T_m$. They add in quadrature. The position of the minimum is the largest source of error in $E_0$. The same position error does not affect $R_m$ to first order, because $dR/dT=0$ there.

| Parameter | Inferred value | Standard error |
|---|---|---|
| $N$ (cm⁻³) | 6.06 × 10¹⁶ | 1.2 × 10¹⁵ |
| $b$ | 80.8 | 2.2 |
| $\mu_p(T_1)$ (cm²/(V s)) | 494 | 18 |
| $\mu_n(T_1)$ (cm²/(V s)) | 4.00 × 10⁴ | 1400 |
| $n_i(T_m)$ (cm⁻³) | 6.82 × 10¹⁵ | 9.7 × 10¹³ |
| $E_0$ (meV) | 66.2 | 4.1 |

A film-thickness error is common to all Hall readings and is treated separately. Since $R\propto d$ and $\sigma\propto1/d$ for an entered thickness $d$, it cancels in $b$, $E_0$ and both mobilities. It remains in $N$ and $n_i$, which vary as $1/d$.

## Two checks

**The exhaustion premise.** The inferred $E_0$ and $n_i(T_m)$ determine $n_i(T_1)$. Neutrality then gives
$$z=\frac{\sqrt{1+4n_i^2/N^2}-1}{2}.$$
Inserted in $r(z)$, this puts $R$ at $T_1$ below the exhaustion value by 1.6 %, which is less than the standard error of $R_1$. One correction pass divides $R_1$ by $r(z)$. It lowers $N$ by the same percentage and changes $b$ from 80.8 to 79.6, a shift smaller than the standard error of $b$.

**The reserved reading.** The same formulas at $T_4$ predict $R=$ −1940 cm³/C. The reading is −1930 cm³/C, and the difference is within its standard error.

## Could two electron channels produce this curve?

Let electrons of fixed total density $N_e$ be shared between a band and an impurity band. Let $b>1$ now be the ratio of band mobility to impurity-band mobility, and $y$ the fraction in the band. Then
$$R=-\frac{1}{eN_e}\,g(y),\qquad g(y)=\frac{1+(b^2-1)y}{[1+(b-1)y]^2}.$$
Since $g>0$, there is no sign reversal, and the data exclude this model. Its derivative is
$$\frac{dg}{dy}=\frac{(b-1)^2[1-(b+1)y]}{[1+(b-1)y]^3}.$$
Thus $|R|$ has its maximum at $y=1/(b+1)$, where the impurity band holds $b$ times as many electrons as the band. The conductivities are again equal, and
$$g_{\max}=\frac{(b+1)^2}{4b}.$$
Inverting a measured $g_{\max}$ gives $d\ln b/d\ln g_{\max}=(b+1)/(b-1)$. This exceeds one, so two channels of the same sign amplify the relative error that electron–hole conduction reduces.